# Yukawa and erfc screening: multipole expansion and uniform-gas exchange

Hartree atomic units are used throughout. Two short-range interactions are compared,

$$v_Y(r)=\frac{e^{-\lambda r}}{r},\qquad v_{\rm erfc}(r)=\frac{\operatorname{erfc}(\omega r)}{r},\qquad \lambda,\omega>0 .$$

The modified spherical Bessel functions are normalized as

$$i_l(t)=\sqrt{\frac{\pi}{2t}}\,I_{l+1/2}(t),\qquad k_l(t)=\sqrt{\frac{2}{\pi t}}\,K_{l+1/2}(t),$$

so that $i_0=\sinh t/t$ and $k_0=e^{-t}/t$. For small $t$ they behave as $i_l\simeq t^l/(2l+1)!!$ and $k_l\simeq(2l-1)!!/t^{l+1}$, with $(-1)!!=1$. Both solve $(t^2f')'=[l(l+1)+t^2]f$.

## Part (a)

**Question.** Expand $e^{-\lambda r_{12}}/r_{12}$ in Legendre polynomials of the angle $\gamma$ between $\mathbf r_1$ and $\mathbf r_2$. Check the Coulomb limit and one numerical case.

**Answer.** Away from the origin $\nabla^2v_Y=(rv_Y)''/r=\lambda^2v_Y$, and near it $v_Y\simeq1/r$. Hence, as a function of $\mathbf r_1$,

$$(-\nabla_1^2+\lambda^2)\,v_Y(r_{12})=4\pi\,\delta(\mathbf r_1-\mathbf r_2).$$

Write $v_Y(r_{12})=\sum_l(2l+1)g_l(r_1,r_2)P_l(\cos\gamma)$ and use

$$\delta(\mathbf r_1-\mathbf r_2)=\frac{\delta(r_1-r_2)}{r_1^2}\sum_l\frac{2l+1}{4\pi}P_l(\cos\gamma).$$

Each $l$ then obeys

$$-\frac1{r_1^2}\frac{\partial}{\partial r_1}\!\left(r_1^2\frac{\partial g_l}{\partial r_1}\right)+\left[\frac{l(l+1)}{r_1^2}+\lambda^2\right]g_l=\frac{\delta(r_1-r_2)}{r_1^2}.$$

Regularity at the origin, decay at infinity and continuity at $r_1=r_2$ give $g_l=A\,i_l(\lambda r_<)k_l(\lambda r_>)$. Integrating across $r_1=r_2$ gives the jump condition

$$-r_2^2A\lambda\,[\,i_lk_l'-i_l'k_l\,]_{t=\lambda r_2}=1 .$$

The differential equation makes $t^2(i_lk_l'-i_l'k_l)$ constant. Its value follows from $t\to0$:

$$t^2(i_lk_l'-i_l'k_l)=-\frac{(l+1)+l}{2l+1}=-1 .$$

The jump condition becomes $A/\lambda=1$. With the addition theorem for $P_l$,

$$\boxed{\frac{e^{-\lambda r_{12}}}{r_{12}}=\lambda\sum_l(2l+1)\,i_l(\lambda r_<)k_l(\lambda r_>)P_l(\cos\gamma)=4\pi\lambda\sum_{lm}i_lk_l\,Y_{lm}(\hat r_1)Y^*_{lm}(\hat r_2)}$$

For $\lambda\to0$ the small-argument forms turn the coefficient of $P_l$ into $r_<^l/r_>^{l+1}$, the Coulomb result.

Take $\lambda=0.165$ bohr$^{-1}$, $r_<=1$ bohr, $r_>=2$ bohr and $\gamma=60^\circ$, so that $r_{12}=\sqrt3$ bohr. The first two terms are

$$0.165\times1.00454\times2.17856=0.36110,$$
$$3\times0.165\times0.05515\times8.7802\times\tfrac12=0.11985 .$$

The partial sum to $l=1$ is 0.48094 bohr$^{-1}$; to $l=8$ it is 0.43414, and to $l=16$ it is 0.433833. The direct value is 0.433833 bohr$^{-1}$. At large $l$ and fixed radii the small-argument forms apply again, and the coefficient of $P_l$ approaches $r_<^l/r_>^{l+1}$, so convergence slows as the radii approach each other.

## Part (b)

**Question.** Why does the form found in (a) help with matrix elements of a mixed product basis inside a muffin-tin sphere? Does erfc screening share it?

**Answer.** Let two basis functions in the same sphere of radius $R$ be $B(r)Y_{lm}$ and $B'(r)Y_{lm}$, with real radial parts. Their matrix element is

$$4\pi\lambda\int_0^R\!dr\,r^2B(r)\left[k_l(\lambda r)\int_0^r\!ds\,s^2i_l(\lambda s)B'(s)+i_l(\lambda r)\int_r^R\!ds\,s^2k_l(\lambda s)B'(s)\right].$$

The inner integrals are running sums, so the work grows linearly with the number of radial points. This works because each multipole is one product $a(r_<)b(r_>)$. A sum of a few such products would also keep the work linear, with one pair of running sums per term; the single product is the simplest case.

To test another screening factor $w$, average $f(r)=w(r)/r$ over the surface of a small sphere of radius $r_<$ centred at distance $r_>$ from the origin. This average is the $l=0$ multipole:

$$f(r_>)+\frac{r_<^2}{6}\nabla^2f(r_>)+\cdots .$$

A single product requires $\nabla^2f/f=w''/w$ to be independent of $r_>$. For erfc,

$$\frac{w''}{w}=\frac{4\omega^3r\,e^{-\omega^2r^2}}{\sqrt\pi\,\operatorname{erfc}(\omega r)},$$

which vanishes at $r=0$ and is positive for $r>0$. The erfc kernel therefore has no single-product form.

The failure can be measured by $1-M_{12}M_{21}/(M_{11}M_{22})$, where $M_{ij}$ is a multipole at two values of $r_<$ and two of $r_>$. For $\omega=0.5$ bohr$^{-1}$, $r_<=0.5,1$ bohr and $r_>=1.5,2.5$ bohr it is 0.104, 0.057 and 0.029 for $l=0,1,2$. For Yukawa screening with $\lambda=0.75$ bohr$^{-1}$ it is zero within $10^{-10}$.

## Part (c)

**Question.** For the unpolarized uniform gas, let $F$ be the screened exchange energy divided by the Coulomb one. Express $F$ as an integral over distance and as an integral over momentum transfer.

**Answer.** The state is a determinant of plane waves filled up to $k_F$, with density $n=k_F^3/3\pi^2$. The spin-summed density matrix at separation $u$, with $z=k_Fu$, is

$$\rho_1(u)=\frac{2}{(2\pi)^3}\int_{k<k_F}\!d^3k\,e^{i\mathbf k\cdot\mathbf u}=\frac{\sin z-z\cos z}{\pi^2u^3}=3n\,\frac{j_1(z)}z .$$

Exchange acts between equal spins. Each spin contributes $-\frac12\iint|\rho_1/2|^2v$, and two spins give a prefactor $-\frac14$. With $v=w/u$, the energy per electron is

$$\varepsilon=-\frac1{4n}\int d^3u\,v(u)\rho_1^2(u)=-\frac{9\pi n}{k_F^2}\int_0^\infty\!w\,\frac{j_1^2(z)}z\,dz=-\frac{3k_F}{\pi}\int_0^\infty\!w\,\frac{j_1^2(z)}z\,dz .$$

For the momentum form, write $\tilde v(q)=4\pi W/q^2$ and $s=q/k_F$. The double integral over occupied wave vectors with fixed difference $\mathbf q$ gives the overlap volume of two Fermi spheres, which consists of two caps:

$$2\pi\int_{q/2}^{k_F}(k_F^2-t^2)\,dt=\frac{4\pi k_F^3}{3}\,O(s),\qquad O(s)=1-\frac{3s}4+\frac{s^3}{16},\quad 0\le s\le2 .$$

Therefore

$$\varepsilon=-\frac1{4n}\,\frac4{(2\pi)^6}\int_0^{2k_F}\!4\pi q^2\,\frac{4\pi W}{q^2}\,\frac{4\pi k_F^3}3\,O\,dq=-\frac{k_F}\pi\int_0^2O\,W\,ds .$$

For Coulomb, $W=1$ and $\int_0^2O\,ds=2-\frac32+\frac14=\frac34$, so $\varepsilon_x=-3k_F/4\pi$. Division gives

$$F=4\int_0^\infty w\,\frac{j_1^2(z)}z\,dz=\frac43\int_0^2O(s)W(s)\,ds .$$

## Part (d)

**Question.** Evaluate $F$ for both interactions, with $\sigma=\lambda/k_F$ and $x=\omega/k_F$.

**Answer.** The Yukawa transform is $4\pi/(q^2+\lambda^2)$, so $W_Y=1-\sigma^2/(s^2+\sigma^2)$. With $L=\ln(1+4/\sigma^2)$, the integrals of $1$, $s$ and $s^3$ over $s^2+\sigma^2$ from 0 to 2 are

$$\frac{\arctan(2/\sigma)}\sigma,\qquad\frac L2,\qquad2-\frac{\sigma^2L}2 .$$

Inserting them with the coefficients of $O$,

$$F_Y=1-\frac43\left[\sigma\arctan\frac2\sigma-\frac{3\sigma^2L}8+\frac{\sigma^2}8-\frac{\sigma^4L}{32}\right]$$
$$\boxed{F_Y=1-\frac43\sigma\arctan\frac2\sigma-\frac{\sigma^2}6+\frac{\sigma^2}2\left(1+\frac{\sigma^2}{12}\right)L}$$

The function $\operatorname{erf}(\omega r)/r$ is the potential of a unit Gaussian charge with transform $e^{-q^2/4\omega^2}$. Subtracting it from $1/r$ gives $W_{\rm erfc}=1-e^{-s^2/4x^2}$. With $E=e^{-1/x^2}$, the integrals of $1$, $s$ and $s^3$ times the Gaussian are

$$\sqrt\pi\,x\operatorname{erf}(1/x),\qquad2x^2(1-E),\qquad8x^4-(8x^4+8x^2)E .$$

Hence

$$\boxed{F_{\rm erfc}=1-\frac43\left[\sqrt\pi\,x\operatorname{erf}\frac1x-\frac{3x^2}2+\frac{x^4}2+\left(x^2-\frac{x^4}2\right)E\right]}$$

Both closed forms were tested against the distance integral of part (c) at three values of $x$.

## Part (e)

**Question.** Let $\lambda^*$ be the Yukawa parameter for which $F_Y=F_{\rm erfc}$ at a given density. Find $\lambda^*/\omega$ in the limits of high and low density, and find strict bounds at finite density.

**Answer.** Since $W_Y$ falls as $\lambda$ grows, $F_Y$ decreases continuously from 1 to 0, and $\lambda^*$ exists and is unique.

*High density*, $x,\sigma\to0$. To first order,

$$F_{\rm erfc}\simeq1-\frac{4\sqrt\pi}3x,\qquad F_Y\simeq1-\frac{2\pi}3\sigma,\qquad\frac{\lambda^*}\omega\to\frac2{\sqrt\pi}=1.128 .$$

The exchange hole is then short compared with the screening length. What matters is the removed long-range potential at contact, which is $\lambda$ for Yukawa and $2\omega/\sqrt\pi$ for erfc.

*Low density*, $x,\sigma\to\infty$. Here $W_Y\simeq s^2/\sigma^2$ and $W_{\rm erfc}\simeq s^2/4x^2$. With $\int_0^2Os^2ds=\frac83-3+\frac23=\frac13$,

$$F_Y\simeq\frac4{9\sigma^2},\qquad F_{\rm erfc}\simeq\frac1{9x^2},\qquad\frac{\lambda^*}\omega\to2 .$$

The interaction is now short compared with the hole, and its volume integral decides.

*Lower bound.* Let $h(y)=-(\ln\operatorname{erfc}y)'=2e^{-y^2}/(\sqrt\pi\operatorname{erfc}y)$. Differentiation gives $h'=h(h-2y)$. For $y>0$,

$$\operatorname{erfc}y=\frac2{\sqrt\pi}\int_y^\infty e^{-t^2}dt<\frac2{\sqrt\pi}\int_y^\infty\frac ty\,e^{-t^2}dt=\frac{e^{-y^2}}{\sqrt\pi\,y},$$

so $h>2y$ and $h$ increases from $h(0)=2/\sqrt\pi$. Integration gives $\operatorname{erfc}y<e^{-2y/\sqrt\pi}$. The weight $j_1^2/z$ is non-negative, so $F_{\rm erfc}<F_Y$ at $\lambda=2\omega/\sqrt\pi$, and $\lambda^*$ must be larger.

*Upper bound.* Put $\lambda=2\omega$ and $t=s^2/4x^2$. Then $W_Y=t/(1+t)$ and $W_{\rm erfc}=1-e^{-t}$. Since $e^t>1+t$ for $t>0$, $W_{\rm erfc}>W_Y$. The weight $O$ is positive for $0\le s<2$, so $F_{\rm erfc}>F_Y$, and $\lambda^*$ must be smaller. Together,

$$\boxed{\frac2{\sqrt\pi}<\frac{\lambda^*}\omega<2}$$

Equal energies do not mean equal interactions. At $\lambda^*$ the integral of $O\,(W_Y-W_{\rm erfc})$ vanishes, so the difference of the kernels changes sign within $0<s<2$. Orbital energies need not agree.

## Part (f)

**Question.** Suppose $\lambda=3\omega/2$ is chosen to imitate erfc screening. Test this choice for $\omega=0.11$ bohr$^{-1}$, and then over all densities.

**Answer.** The density enters through $r_s$, with $k_F=(9\pi/4)^{1/3}/r_s$. At $r_s=2$ bohr, $k_F=0.9596$ bohr$^{-1}$, $x=0.1146$ and $\sigma=0.1720$. The exponential $E$ is negligible, and

$$F_{\rm erfc}=1-\tfrac43(0.2032-0.0197+0.0001)=0.755,$$
$$F_Y=1-0.3405-0.0049+0.0728=0.727 .$$

The same calculation at other densities gives:

| $r_s$ (bohr) | $F_{\rm erfc}$ | $F_Y$ | $\lambda^*/\omega$ |
|---|---|---|---|
| 1 | 0.871 | 0.847 | 1.234 |
| 2 | 0.755 | 0.727 | 1.310 |
| 4 | 0.561 | 0.550 | 1.443 |
| 10 | 0.232 | 0.271 | 1.728 |

Thus $3/2$ screens too strongly at the first three densities and too weakly at the last. In a numerical scan over $0.001\le x\le10$, $\lambda^*/\omega$ rises steadily with $x$; this monotonic rise is a numerical finding, not a proof. The ratio $3/2$ is met at $x=0.284$, which for this $\omega$ means $r_s=4.96$ bohr. Because $F$ depends on $x$ and $\sigma$ alone, a larger $\omega$ moves the crossing to proportionally larger $k_F$.

With $\lambda=3\omega/2$, the difference $F_Y-F_{\rm erfc}$ ranges from $-0.028$ near $x=0.10$ to $+0.043$ near $x=0.74$. These are fractions of the Coulomb exchange energy. Relative to the erfc exchange energy, the error is $-0.0278/0.755=-3.7\%$ at $r_s=2$ bohr and $+0.0390/0.232=+17\%$ at $r_s=10$ bohr. In the dilute limit

$$\frac{F_Y}{F_{\rm erfc}}\to\frac{4/[9(3x/2)^2]}{1/(9x^2)}=\frac{16}9,$$

so the relative error tends to 78%, although both energies become small compared with Coulomb exchange.

If one constant ratio must serve all densities and the largest $|F_Y-F_{\rm erfc}|$ is to be smallest, the numerical optimum is 1.55, with a largest error of 0.035. The ratio $3/2$ is close to this optimum. It is a reasonable compromise for the uniform-gas exchange energy, but not an equivalence of the two screenings. A different weighting of densities can favour a different constant.

## Part (g)

**Question.** A screened hybrid replaces a fraction $\alpha$ of semilocal short-range exchange by exact short-range exchange. What happens in the uniform gas if the exact part uses Yukawa screening and the semilocal part erfc screening? Evaluate the effect for $\alpha=1/4$, $r_s=2$ bohr and the parameters of (f).

**Answer.** Assume that the semilocal functional reproduces uniform-gas exchange for its own screening. The replacement then changes the energy per electron by

$$\Delta\varepsilon=\alpha\,\varepsilon_x\,(F_Y-F_{\rm erfc}).$$

With the Coulomb value $\varepsilon_x=-0.22908$ hartree,

$$\Delta\varepsilon=0.25\times(-0.22908)\times(-0.02782)=+0.00159\ \text{hartree}=0.043\ \text{eV}.$$

The sign is positive because Yukawa exchange, $-0.16664$ hartree, is weaker here than erfc exchange, $-0.17302$ hartree. The Yukawa value was also obtained independently, as half the average of the Fock self-energy over the Fermi sphere; the factor one half keeps each pair of electrons from being counted twice.

If both parts use the Yukawa attenuation, $\Delta\varepsilon=0$ at every density, whatever $\lambda$ is. The uniform-gas limit is thus preserved by attenuating the semilocal part with $F_Y$; tuning $\lambda/\omega$ alone can cancel the mismatch at a chosen density, but the required ratio changes with density. In a solid the density varies, and this calculation does not determine the effect on its total energy or band gap.

## Numbers as computed

```
omega = 0.110 1/bohr, lambda = 1.5 omega = 0.165 1/bohr
r< = 1.0 bohr, r> = 2.0 bohr, angle 60 deg, r12 = 1.732051 bohr
direct exp(-lambda r12)/r12 = 0.43383347 1/bohr
l=0: i_l = 1.00454368, k_l = 2.178557
partial sum to l=0: 0.36109515 1/bohr
l=1: i_l = 0.05514988, k_l = 8.780244
partial sum to l=1: 0.48094193 1/bohr
l=2: i_l = 0.00181853, k_l = 81.998956
partial sum to l=2: 0.46556416 1/bohr
partial sum to l=4: 0.42950017 1/bohr
partial sum to l=8: 0.43413744 1/bohr
partial sum to l=16: 0.43383285 1/bohr
partial sum to l=30: 0.43383347 1/bohr
separability defect (r< 0.5, 1.0; r> 1.5, 2.5 bohr; lambda 0.75, omega 0.5 1/bohr):
l=0: |Yukawa| below 1e-10: True, erfc 0.10399
l=1: |Yukawa| below 1e-10: True, erfc 0.05746
l=2: |Yukawa| below 1e-10: True, erfc 0.02880
rs/bohr  kF*bohr  omega/kF  F_erfc  F_Yuk(1.5)  F_Yuk-F_erfc  lambda*/omega
  1.0  1.91916  0.05732  0.87111  0.84691  -0.02420  1.2339
  2.0  0.95958  0.11463  0.75526  0.72744  -0.02782  1.3102
  4.0  0.47979  0.22927  0.56146  0.55011  -0.01135  1.4427
 10.0  0.19192  0.57317  0.23154  0.27057  +0.03904  1.7276
bounds on lambda*/omega: 1.12838 and 2.00000
lambda*/omega at omega/kF = 0.001: 1.13231
lambda*/omega at omega/kF = 10: 1.99850
ratio 3/2 exact at omega/kF = 0.28441
  there kF = 0.38676 1/bohr, rs = 4.962 bohr, F = 0.48528
ratio 3/2: lowest F_Yuk-F_erfc = -0.02809 at omega/kF = 0.101
ratio 3/2: highest F_Yuk-F_erfc = +0.04308 at omega/kF = 0.742
minimax constant ratio = 1.5509, largest |error| = 0.03504
rs=2: Coulomb exchange per electron = -0.229083 hartree
rs=2: erfc exchange = -0.173016 hartree
rs=2: Yukawa exchange = -0.166644 hartree
rs=2: Yukawa exchange from Fock self-energy = -0.166644 hartree
rs=2: mismatch energy, alpha = 0.25: 0.001593 hartree = 0.0434 eV
```
